# Why does the stripe-domain width grow as the square root of the plate thickness?

**Question.** I have a $\mathrm{BaFe_{12}O_{19}}$ platelet of thickness 10 µm, which I model as a uniaxial ferromagnet with its easy axis normal to the faces (an assumption of mine). Suppose it splits into parallel stripes magnetized up and down.

1. How does the equilibrium stripe width follow from the wall energy and the stray field, including the numerical prefactor?
2. What changes if triangular closure domains remove the surface poles?
3. Which of the two patterns has the lower energy in my platelet?

---

## Answer

For stripe width $w$, plate thickness $t$, wall energy $\sigma$ per unit wall area, saturation magnetization $M_s$ and uniaxial anisotropy constant $K$, the results are

$$w_{\rm open}=\sqrt{\frac{\sigma t}{\beta\mu_0M_s^2}},\qquad \beta=\frac{7\zeta(3)}{2\pi^3},\qquad\qquad w_{\rm closed}=\sqrt{\frac{2\sigma t}{K}} .$$

The first holds for $w\ll t$, and the second for $w\le t$. The coefficient $\beta$ equals 0.1357.

### Premises and conventions

I use SI units with $\mathbf B=\mu_0(\mathbf H+\mathbf M)$. The plate fills $-t<z<0$ and is unbounded in $x$ and $y$. All energies are per unit area of the plate.

- There is no applied field and no free current, so $\mathbf H=-\nabla\varphi$.
- The magnitude of $\mathbf M$ is $M_s$ everywhere, and $\mathbf M$ is uniform within each domain.
- The easy axis is $z$. The anisotropy energy density is $K\sin^2\theta$, with $K>0$ and $\theta$ the angle between $\mathbf M$ and $z$.
- Walls are sheets of zero thickness. A wall between up and down stripes costs $\sigma>0$ per unit area.
- Elastic energy is left out of the model.

The magnetostatic energy is $-\tfrac{\mu_0}{2}\int\mathbf M\cdot\mathbf H\,dV$. Inserting $\mathbf H=-\nabla\varphi$ and integrating by parts turns it into

$$\frac{\mu_0}{2}\int s\,\varphi\,dS-\frac{\mu_0}{2}\int\varphi\,\nabla\cdot\mathbf M\,dV,\qquad s=\mathbf M\cdot\hat{\mathbf n},$$

where $\hat{\mathbf n}$ is the outward normal and $s$ is the surface pole density.

## Part 1: open stripes

### Step 1: the poles

Let $M_z=M_sf(x)$, where $f=+1$ for $0<x<w$, $f=-1$ for $w<x<2w$, and $f$ has period $2w$. Inside a stripe $\nabla\cdot\mathbf M=0$. The walls are parallel to $\mathbf M$, so they carry no poles either. What remains is $s=+M_sf(x)$ on the upper face and $s=-M_sf(x)$ on the lower face.

The function $f$ is odd, so it has a sine series with wavenumbers $k_n=n\pi/w$ and coefficients

$$b_n=\frac{2}{w}\int_0^w\sin\frac{n\pi x}{w}\,dx=\frac{2(1-\cos n\pi)}{n\pi}.$$

Thus $b_n=4/(n\pi)$ for odd $n$ and $b_n=0$ for even $n$.

### Step 2: the potential of one harmonic

Take a single sheet at $z=z_0$ with pole density $s_0\sin kx$. Off the sheet $\nabla^2\varphi=0$, and the potential must decay away from it, so

$$\varphi=a\,\sin kx\;e^{-k|z-z_0|}.$$

Across the sheet, $H_z$ jumps by the pole density. Since $H_z=-\partial\varphi/\partial z$ equals $+ak\sin kx$ just above and $-ak\sin kx$ just below, the jump is $2ak\sin kx$. Hence $a=s_0/(2k)$.

### Step 3: the stray-field energy

The upper face feels its own poles and the opposite poles at distance $t$:

$$\varphi(x,0)=\sum_{n\ \rm odd}\frac{M_sb_n}{2k_n}\left(1-e^{-k_nt}\right)\sin k_nx .$$

On the lower face both $s$ and $\varphi$ have the opposite sign, so the two faces contribute equally. The energy is therefore $\mu_0$ times the average of $s\varphi$ over the upper face. Different harmonics are orthogonal over a period, and $\sin^2k_nx$ averages to $1/2$:

$$e_m=\mu_0M_s^2\sum_{n\ \rm odd}\frac{b_n^2}{4k_n}\left(1-e^{-k_nt}\right)
=\frac{4\mu_0M_s^2w}{\pi^3}\sum_{n\ \rm odd}\frac{1-e^{-n\pi t/w}}{n^3}. \tag{1}$$

The limit of wide stripes checks the prefactor. As $w\to\infty$, $w(1-e^{-n\pi t/w})\to n\pi t$. Each term stays below this limit, and the limits divided by $n^3$ form a convergent series, so the limit may be taken term by term. With $\sum_{n\ \rm odd}n^{-2}=\pi^2/8$ the result is $e_m\to\tfrac12\mu_0M_s^2t$. This is the energy of a uniformly magnetized plate, in which $\mathbf H=-\mathbf M$.

### Step 4: narrow stripes

For $w\ll t$ the exponentials in (1) are dropped. Every one of them is at most $e^{-\pi t/w}$, so the dropped part is at most this fraction of the retained part.

The remaining sum follows from $\zeta(3)=\sum_{n\ge1}n^{-3}$. The even terms are $\sum_{m\ge1}(2m)^{-3}=\zeta(3)/8$, which leaves $7\zeta(3)/8$ for the odd terms. Therefore

$$e_m=\frac{4}{\pi^3}\cdot\frac{7\zeta(3)}{8}\,\mu_0M_s^2w=\beta\mu_0M_s^2w,\qquad \beta=\frac{7\zeta(3)}{2\pi^3}. \tag{2}$$

This value of $\beta$ counts both faces. One face alone contributes half of it.

### Step 5: the balance

There is one wall of height $t$ for each length $w$ along $x$, so the wall energy is $\sigma t/w$. The total is

$$E_{\rm open}(w)=\frac{\sigma t}{w}+\beta\mu_0M_s^2w. \tag{3}$$

Completing the square gives

$$E_{\rm open}(w)=\left(\sqrt{\frac{\sigma t}{w}}-\sqrt{\beta\mu_0M_s^2w}\right)^2+2\sqrt{\beta\mu_0M_s^2\,\sigma t}.$$

The square vanishes at one width, which is the minimum of (3):

$$\boxed{\,w_{\rm open}=\sqrt{\frac{\sigma t}{\beta\mu_0M_s^2}}\,},\qquad E_{\rm open}^{\min}=2\sqrt{\beta\mu_0M_s^2\,\sigma t}. \tag{4}$$

The square root arises because the wall energy scales as $t/w$, while the surface energy scales as $w$ and does not contain $t$.

### Step 6: is this the minimum of the full energy?

Equation (3) assumed $w\ll t$, so its minimum must be compared with that of $E(w)=\sigma t/w+e_m(w)$, with $e_m$ from (1). Differentiating term by term is allowed, because the differentiated series is bounded by $\sum n^{-3}$. It gives

$$w^2\frac{dE}{dw}=-\sigma t+\frac{4\mu_0M_s^2}{\pi^3}\sum_{n\ \rm odd}\frac{w^2g(u_n)}{n^3},\qquad u_n=\frac{n\pi t}{w}, \tag{5}$$

with

$$g(u)=1-(1+u)e^{-u}=\int_0^u v\,e^{-v}\,dv=u^2\int_0^1 y\,e^{-uy}\,dy .$$

The last form shows that $g(u)/u^2$ decreases with $u$. Since $w^2g(u_n)=n^2\pi^2t^2\,g(u_n)/u_n^2$ and $u_n$ falls as $w$ grows, every term of the sum in (5) increases with $w$. The sum starts from zero at $w\to0$. As $w\to\infty$ its terms rise to $\pi^2t^2/(2n)$, whose sum over odd $n$ diverges.

The right side of (5) therefore crosses zero exactly once, from negative to positive. The full energy has a single minimum, at some width $w_*$. Beyond $w_*$ the energy rises toward $\tfrac12\mu_0M_s^2t$, so in this model the striped state lies below the uniform one.

To compare $w_*$ with (4), note that $g$ increases with $u$ and stays below 1. Each $g(u_n)$ thus lies between $g(\pi t/w_*)$ and 1. Setting (5) to zero and using (4) for $\sigma t$ gives

$$\sqrt{g(\pi t/w_*)}\;w_*\le w_{\rm open}\le w_* . \tag{6}$$

When $w_*/t\to0$, $g\to1$ and the two widths coincide. Dividing the zero of (5) by $\mu_0M_s^2t^2$ shows that $\sigma/(\mu_0M_s^2t)$ is an increasing function of $w_*/t$ that starts from zero. The condition $w_*\ll t$ is thus met for $t\gg\sigma/(\mu_0M_s^2)$.

## Part 2: closure domains

### Step 7: a pattern without poles

At each end of each vertical wall, place a triangular prism with its base of width $w$ on the face and its apex at depth $w/2$, where the vertical wall ends. Its two sloping sides make an angle $\pi/4$ with the face. The two prisms on one wall fit into the plate if $w\le t$.

Consider the wall at $x=w$, with the up stripe on its left and the down stripe on its right. In the upper prism let $\mathbf M=+M_s\hat{\mathbf x}$.

- The left side has normal $(\hat{\mathbf x}+\hat{\mathbf z})/\sqrt2$. The normal component of $\mathbf M$ is $M_s/\sqrt2$ in the up stripe and $M_s/\sqrt2$ in the prism.
- The right side has normal $(\hat{\mathbf x}-\hat{\mathbf z})/\sqrt2$. The normal component is $M_s/\sqrt2$ in the prism and $M_s/\sqrt2$ in the down stripe.

In the lower prism on the same wall $\mathbf M=-M_s\hat{\mathbf x}$, and the same check holds with $z$ reversed. At the neighbouring walls up and down are exchanged, and the prism magnetizations are reversed.

On the faces $\mathbf M$ is parallel to the surface. The pattern has no poles anywhere, so $\varphi=0$ and the magnetostatic energy vanishes.

### Step 8: the anisotropy energy

Inside the prisms $\theta=\pi/2$, so the energy density is $K$. In the stripes it is zero. Each triangle has area $\tfrac12\cdot w\cdot\tfrac w2=w^2/4$, and there are two triangles per length $w$, one at each face. The energy per unit plate area is

$$e_K=\frac{2K}{w}\cdot\frac{w^2}{4}=\frac{Kw}{2}. \tag{7}$$

### Step 9: the walls

The prisms shorten each vertical wall to a height $t-w$, so these walls cost $\sigma(t-w)/w=\sigma t/w-\sigma$.

Each triangle adds two sloping walls of length $w/\sqrt2$. Two triangles per length $w$ give a total length $4w/\sqrt2=2\sqrt2\,w$. Let a sloping wall cost $\sigma_d\ge0$ per unit area, independent of $w$. Its contribution is then $2\sqrt2\,\sigma_d$, which does not depend on $w$ either. Altogether

$$E_{\rm closed}(w)=\frac{\sigma t}{w}+\frac{Kw}{2}+2\sqrt2\,\sigma_d-\sigma . \tag{8}$$

The last two terms shift the energy but not the position of its minimum. Completing the square as in Step 5, with $K/2$ in place of $\beta\mu_0M_s^2$, gives

$$\boxed{\,w_{\rm closed}=\sqrt{\frac{2\sigma t}{K}}\,},\qquad E_{\rm closed}^{\min}=\sqrt{2K\sigma t}+2\sqrt2\,\sigma_d-\sigma . \tag{9}$$

The requirement $w_{\rm closed}\le t$ means $t\ge2\sigma/K$.

## Part 3: which pattern is lower?

Subtracting the minimum in (4) from that in (9) gives

$$E_{\rm closed}^{\min}-E_{\rm open}^{\min}=\sqrt{\sigma t}\left(\sqrt{2K}-2\sqrt{\beta\mu_0M_s^2}\right)+2\sqrt2\,\sigma_d-\sigma . \tag{10}$$

The first term grows as $\sqrt t$, and the rest is constant. For sufficiently thick plates the sign of the bracket therefore decides:

- if $K>2\beta\mu_0M_s^2$, the open stripes are lower;
- if $K<2\beta\mu_0M_s^2$, the closure pattern is lower.

The widths obey $w_{\rm open}/w_{\rm closed}=\sqrt{K/(2\beta\mu_0M_s^2)}$, so in this thick-plate limit the pattern with the wider stripes has the lower energy.

At finite thickness a bound avoids the need for $\sigma_d$. Because $\sigma_d\ge0$,

$$E_{\rm closed}^{\min}\ge\sqrt{2K\sigma t}-\sigma . \tag{11}$$

If the right side exceeds $E_{\rm open}^{\min}$ from (4), the open pattern wins for every admissible $\sigma_d$. The exponentials dropped in Step 4 do not disturb this conclusion, because they lower the open energy.

## Numerical illustration: the platelet

For the 10 µm platelet I take assumed model parameters: $M_s$ = 4 × 10⁵ A/m, $K$ = 3 × 10⁵ J/m³ and $\sigma$ = 0.005 J/m². The numbers below belong to this model platelet.

The stray-field scale is $\mu_0M_s^2$ = 2.01 × 10⁵ J/m³. Equations (4), (9) and (11) then give:

| Pattern | Stripe width (µm) | Energy per plate area (J/m²) |
|---|---|---|
| Open stripes | 1.35 | 0.0739 |
| Closure domains | 0.577 | at least 0.168 |
| Uniform magnetization | none | 1.01 |

Both stripe widths are smaller than the thickness, as the derivation requires. For the open stripes $w/t$ = 0.135, and the bound from Step 4 on the dropped fraction of the stray-field energy is $e^{-\pi t/w}$ = 8.4 × 10⁻¹¹. Minimizing the full energy with (1) numerically gives a width of 1.35 µm, in agreement with the square-root law to the figures shown.

The threshold $2\beta\mu_0M_s^2$ is 5.46 × 10⁴ J/m³, below the assumed $K$. The open energy also lies below the lower bound for the closure pattern. Of the three states, the model platelet therefore has its lowest energy with open stripes of width 1.35 µm.